# Why steam oxidizes silicon faster than oxygen although water diffuses slowly

**Q:** I grow thick oxides on silicon at 1000 °C. Steam gives me half a micrometre in little more than an hour, while dry oxygen needs about a day. Yet I am told that water diffuses through the oxide more slowly than oxygen does. How can the slower molecule grow the faster film?

**A:** A diffusivity says how readily dissolved molecules spread. It does not say how many are dissolved. Growth depends on the number arriving at the silicon per area and time, so we need that flux, and we need to know how much oxide each arriving molecule makes.

Take a flat, uniform oxide of thickness \(x\), with gas on one side and silicon on the other. Let \(C^*\) be the concentration of dissolved oxidant just inside the gas-side surface and \(C_i\) its concentration at the silicon. I assume that the gas keeps \(C^*\) fixed, and that the concentration profile adjusts quickly compared with the growth. In a steady profile no oxidant accumulates anywhere, so the flux is the same at every depth. With a constant diffusivity \(D\), the gradient is then constant too, and the profile is a straight line:

\[
F=D\,\frac{C^*-C_i}{x}.
\]

The flux is positive towards the silicon. For a first-order reaction at the interface, with rate coefficient \(k\), the same flux is consumed there:

\[
F=kC_i .
\]

The second equation gives \(C_i=F/k\). Put this into the first and multiply by \(x/D\):

\[
F\frac{x}{D}=C^*-\frac{F}{k}
\quad\Longrightarrow\quad
F=\frac{C^*}{1/k+x/D}.
\]

The two terms below act as resistances in series, one for the reaction and one for diffusion. In a thick oxide, \(x\gg D/k\), the flux tends to \(DC^*/x\). The product \(DC^*\), called the permeability here, controls it. A small \(D\) can be outweighed by a large \(C^*\).

**Q:** Does a water molecule make as much oxide as an oxygen molecule?

**A:** It makes half as much. The overall reactions are

\[
\mathrm{Si+O_2\to SiO_2},\qquad
\mathrm{Si+2H_2O\to SiO_2+2H_2}.
\]

Let \(n\) be the number of SiO₂ units per volume of oxide, and \(N\) the number of oxidant molecules consumed per volume of new oxide. Then \(N_d=n\) for dry oxygen and \(N_w=2n\) for steam. An oxide density of 2.2 g/cm³ and a molar mass of 60.08 g/mol give \(n=2.205\times10^{22}\) cm⁻³.

Making a thickness \(dx\) takes \(N\,dx\) molecules per area, so

\[
N\frac{dx}{dt}=F=\frac{C^*}{1/k+x/D}.
\]

Divide by \(N\), then multiply numerator and denominator by \(2D\):

\[
\frac{dx}{dt}=\frac{B}{A+2x},\qquad
A=\frac{2D}{k},\qquad B=\frac{2DC^*}{N}.
\]

Separating the variables gives \((A+2x)\,dx=B\,dt\). Integration from thickness \(x_0\) at time zero yields

\[
x^2-x_0^2+A(x-x_0)=Bt .
\]

This is the Deal–Grove growth law. When \(x\gg A\), the growth rate is \(B/(2x)\), set by diffusion. When \(x\ll A\), it is \(B/A=kC^*/N\), set by the reaction.

**Q:** What, then, must the solubility be for steam to win?

**A:** Keep temperature and pressure the same for both gases. In the diffusion limit,

\[
\frac{B_w}{B_d}
=\frac{2D_wC_w^*/(2n)}{2D_dC_d^*/n}
=\frac12\,\frac{D_w}{D_d}\,\frac{C_w^*}{C_d^*}.
\]

Steam is faster when this ratio exceeds one, that is, when

\[
\frac{C_w^*}{C_d^*}>\frac{2D_d}{D_w}.
\]

A larger solubility alone is therefore not enough. It must make up for the slower diffusion and also for the factor of two in the reaction.

**Q:** Put in numbers for my furnace.

**A:** These are rough typical values for 1000 °C and about 760 Torr of either gas:

| Quantity | O₂ | H₂O |
|---|---:|---:|
| \(D\) (cm²/s) | \(7\times10^{-9}\) | \(6\times10^{-10}\) |
| \(C^*\) (cm⁻³) | \(5\times10^{16}\) | \(3\times10^{19}\) |
| \(k\) (cm/s) | \(8\times10^{-4}\) | \(5\times10^{-5}\) |

For water, \(C^*\) counts all dissolved forms, and \(D\) and \(k\) are effective values that give the steady flux when used with that total.

Oxygen diffuses 11.7 times faster, so the threshold solubility ratio is \(2\times11.67=23.3\). The actual ratio is 600. Hence

\[
\frac{B_w}{B_d}=\frac{600}{23.33}=25.7 .
\]

The separate constants are \(B_d=0.01143\) and \(B_w=0.2939\) µm²/h, with \(A_d=0.175\) and \(A_w=0.240\) µm.

Start both films at 20 nm, because the growth law misses the fast initial stage of dry oxidation, and grow them to 500 nm. Then \(x^2-x_0^2=0.2496\) µm² and \(x-x_0=0.480\) µm, so

\[
t_d=\frac{0.2496+0.175\times0.480}{0.01143}=29.2\ \mathrm{h},
\]

\[
t_w=\frac{0.2496+0.240\times0.480}{0.2939}=1.24\ \mathrm{h}.
\]

Steam is 23.5 times faster over this whole growth. At 500 nm the flux formula gives \(5.96\times10^{12}\) oxygen molecules per cm² and second, against \(2.90\times10^{14}\) water molecules. The water flux is about 49 times larger; the film grows about 24 times faster, because two water molecules are needed per SiO₂ unit.

**Q:** The two gases also differ in \(k\). How do I know that the solubility is responsible?

**A:** Change the solubility and nothing else. Give water the solubility of oxygen, but keep its own \(D\), \(k\) and \(N\). Since \(A\) does not contain \(C^*\), it stays the same, while \(B_w\) falls by the factor 600. The time to reach 500 nm becomes \(600\times1.241=745\) h. This imaginary steam is much slower than dry oxygen.

The films can also be compared after the same 1.24 h. Solving the growth law for thickness gives

\[
x=-\frac A2+\sqrt{\frac{A^2}{4}+x_0^2+Ax_0+Bt}.
\]

Real steam has reached 500 nm in the model, dry oxygen 73 nm, and the low-solubility steam 22 nm, barely more than it started with. Within this model, the large solubility is what reverses the order.

**Q:** Is that still a diffusion argument when the oxide is thin?

**A:** No. There the reaction is the bottleneck, and the ratio of growth rates is

\[
\frac{(B/A)_w}{(B/A)_d}
=\frac12\,\frac{k_w}{k_d}\,\frac{C_w^*}{C_d^*}=18.75 .
\]

Solubility still helps, because it puts more molecules at the interface, but \(D\) has dropped out. At 500 nm diffusion supplies 85% of the total resistance in the dry film and 81% in the wet film, so there the diffusion explanation is a good one, though not the whole of it.

At a general thickness, steam grows faster if

\[
\frac{C_w^*}{C_d^*}>
2\,\frac{1/k_w+x/D_w}{1/k_d+x/D_d}.
\]

The fraction on the right is a weighted average of \(k_d/k_w=16\) and \(D_d/D_w=11.67\), with positive weights \(1/k_d\) and \(x/D_d\). The threshold thus lies between 32 for a very thin film and 23.3 for a very thick one. A solubility ratio of 600 exceeds it throughout. This is a statement about the model; it does not repair the law for very thin dry oxides.

**Q:** You used a steady profile, but the film is growing. With so much water dissolved, is that safe?

**A:** Let us restore the missing terms. Measure depth \(X\) from the gas-side surface, in coordinates fixed to the existing oxide. New oxide appears at the silicon side, \(X=x(t)\). Inside the film,

\[
\frac{\partial C}{\partial t}=D\frac{\partial^2C}{\partial X^2}.
\]

During \(dt\), the arriving molecules must supply both the reaction, \(N\,dx\), and the dissolved content of the new layer, \(C_i\,dx\). Thus

\[
-D\left.\frac{\partial C}{\partial X}\right|_{x}
=(N+C_i)\frac{dx}{dt},\qquad
N\frac{dx}{dt}=kC_i .
\]

The diffusion limit can be solved in closed form. Let the reaction be so fast that \(C_i=0\), and start without oxide. Try

\[
x=2\lambda\sqrt{Dt},\qquad
C=C^*\left[1-\frac{\operatorname{erf}\!\big(X/2\sqrt{Dt}\big)}{\operatorname{erf}\lambda}\right].
\]

The error function of \(X/2\sqrt{Dt}\) satisfies the diffusion equation, and \(C\) has the required values \(C^*\) at \(X=0\) and zero at \(X=x\). Its derivative there gives the arriving flux, which must equal \(N\,dx/dt\):

\[
C^*\sqrt{\frac{D}{\pi t}}\,
\frac{e^{-\lambda^2}}{\operatorname{erf}\lambda}
=N\lambda\sqrt{\frac Dt}.
\]

Cancel \(\sqrt{D/t}\) and rearrange:

\[
\sqrt\pi\,\lambda e^{\lambda^2}\operatorname{erf}\lambda
=\frac{C^*}{N}.
\]

For small \(\lambda\), \(e^{\lambda^2}\simeq1+\lambda^2\) and \(\operatorname{erf}\lambda\simeq(2/\sqrt\pi)(\lambda-\lambda^3/3)\). The left side becomes \(2\lambda^2(1+2\lambda^2/3)\). To leading order \(\lambda^2=C^*/(2N)\); using this in the bracket gives

\[
x^2=4\lambda^2Dt\simeq
\frac{2DC^*}{N}\left(1-\frac{C^*}{3N}\right)t .
\]

The first factor is our \(B\). The bracket is the cost of filling the film with dissolved oxidant. For water \(C^*/N=0.068\%\), so \(B\) changes by about 0.02%. Six hundred times more water than oxygen is still very little beside the oxygen built into the glass.

For the actual example, with its finite reaction rate, I solved the moving-boundary equations by finite differences in \(X/x(t)\) and implicit time steps. After the time predicted by the growth law, the wet film is 499.94 nm thick instead of 500 nm. Both estimates let all dissolved water spread with one constant \(D\). If nine tenths of it is bound as hydroxyl in local equilibrium, as discussed next, the film stores somewhat more: the correction to \(B\) becomes about 0.035% and the thickness 499.91 nm. The steady profile is safe here in either case.

**Q:** Much of the water in silica is said to be bound as hydroxyl. Can bound water carry a flux?

**A:** Treat it as immobile and see. Let \(M\) be the concentration of mobile water molecules and \(H\) that of hydroxyl groups. One water molecule opens one Si–O–Si bridge and makes two hydroxyls. At equilibrium, for dilute water,

\[
H^2=KM,\qquad S=M+\frac H2 ,
\]

where \(K\) is a constant at fixed temperature and \(S\) is the total dissolved water, counted as molecules. If \(R\) is the net binding rate, then

\[
\frac{\partial M}{\partial t}=D_M\frac{\partial^2M}{\partial X^2}-R,
\qquad
\frac{\partial H}{\partial t}=2R .
\]

In a steady state the second equation gives \(R=0\), and the first then makes \(M\) a straight line. With \(M^*\) at the gas side and an interface reaction \(F=k_MM_i\), the earlier elimination gives

\[
F=\frac{M^*}{1/k_M+x/D_M}.
\]

Now multiply numerator and denominator by \(S^*/M^*\), where \(S^*\) is the total solubility:

\[
F=\frac{S^*}{1/k_{\rm eff}+x/D_{\rm eff}},\qquad
D_{\rm eff}=D_M\frac{M^*}{S^*},\quad
k_{\rm eff}=k_M\frac{M^*}{S^*}.
\]

This has the form we used before, with \(C_w^*=S^*\). The product that matters is

\[
D_{\rm eff}S^*=D_MM^* .
\]

Binding more water at fixed \(M^*\) raises the total solubility and lowers the effective diffusivity by the same factor. The steady flux does not change.

This \(D_{\rm eff}\) is a coefficient for the steady flux, not a constant diffusivity with which the total water spreads. Because \(H\) varies as \(\sqrt M\), the total has a curved profile even where that of \(M\) is straight.

**Q:** Then the explanation by solubility is wrong?

**A:** It needs a condition. At fixed \(D\), a larger solubility increases the flux, as the imaginary steam showed. But when the extra solubility comes from binding, \(D_{\rm eff}\) does not stay fixed. The driver is the permeability of the mobile water, \(D_MM^*\).

As an illustration, assume that one tenth of the dissolved water is mobile at the gas side. Then \(M^*=3\times10^{18}\) cm⁻³ and \(D_M=6\times10^{-9}\) cm²/s. The free molecule would move almost as readily as oxygen, although the effective diffusivity is ten times smaller. This fraction is a generous choice: it makes \(M^*\) about half the density of molecules in the steam itself, \(p/k_{\rm B}T=5.8\times10^{18}\) cm⁻³, whereas dissolved oxygen reaches only 0.9% of its gas density. If \(M^*\) were 1% to 10% of the gas density, \(D_M\) would be 45 to 4.5 times the diffusivity of oxygen, and the free water molecule would be the faster one.

**Q:** What does the binding do, if it does not reduce the flux?

**A:** It delays the first arrival, because much of the water entering a dry film is first used to build up its hydroxyl content. I solved the two equations numerically for a fixed 500 nm slab, initially free of water, with \(M=0\) at the far side. The binding rate was \(R=\kappa(M-H^2/K)\), with an assumed \(\kappa=500D_M/x^2\). The outgoing flux reaches half its final value after 0.058 s without binding and after 0.98 s with it. The second time changes by less than 4% if \(\kappa\) is ten times larger or smaller, but falls to 0.37 s if binding is a hundred times slower. The final fluxes agree. Both times are short beside the 1.24 h of growth.

Pressure separates the two solubilities as well. At fixed temperature take \(M^*\) proportional to steam pressure. At a quarter of the pressure, \(M^*\) falls to one quarter, but \(H^*\) falls only to one half. With the assumed mobile fraction of 0.1,

\[
\frac{S^*_{\rm new}}{S^*}
=\frac{0.1}{4}+\frac{0.9}{2}=0.475,
\]

whereas the flux falls to 0.25. It follows the mobile water, not the total. The effective diffusivity therefore depends on pressure too, and the tabulated one belongs to about 1 atm.

**Q:** Can my growth rates tell me how much of the water is mobile?

**A:** Not by themselves. In the diffusion limit they give the product \(D_MM^*\), and in the reaction limit \(k_MM^*\). Neither separates \(M^*\) from its partner. From the table,

\[
\frac{D_MM^*}{D_dC_d^*}
=\frac{D_wC_w^*}{D_dC_d^*}
=\frac{600}{11.67}=51.4 .
\]

If a free water molecule diffused just as fast as oxygen, its mobile solubility would have to be \(2.6\times10^{18}\) cm⁻³, 51 times that of oxygen. If mobile water were no more soluble than oxygen, it would have to diffuse at least 51 times faster. A separate measurement of mobile water or of its diffusivity is needed to decide.

**Q:** How far should I trust these numbers for a real wafer?

**A:** The times have the size familiar from furnaces: about a day dry and somewhat over an hour wet for 500 nm at 1000 °C. That agreement is not independent proof, since effective diffusivities of this kind can themselves be inferred from growth rates. The inputs are rough, and so are the times. The order of the two gases is safer: if both \(D\) and both \(C^*\) were wrong by a factor of two, all in the direction that hurts steam, the ratio of the \(B\) values would still be \(25.7/16=1.6\). Errors of a factor of three in all four would reverse it.

Among the neglected effects I have sized, and with the values assumed below, crystal orientation and stress matter most. The tabulated \(k\) values are close to those usually quoted for (111) silicon; the common (100) face reacts more slowly, by a factor of about 1.7. If both \(k\) values are reduced by this factor, the times rise to 34.3 h dry and 1.52 h wet, by 18% and 22%. For stress, assume a biaxial compression of 0.1 GPa in the oxide. The mean pressure is \(P=(0.1+0.1+0)/3\) GPa. With an assumed activation volume \(V=0.05\) nm³ for diffusion,

\[
\frac{D(P)}{D(0)}=e^{-PV/k_{\rm B}T}=0.83
\]

at 1273 K, a reduction of 17%, which would lengthen the times by about 16% dry and 14% wet. To cancel the wet advantage in \(B\), a pressure acting on the wet oxide alone would have to reach \((k_{\rm B}T/V)\ln25.7=1.1\) GPa, if it changed nothing but \(D\). Curved surfaces and corners need a separate stress calculation.

Moist "dry" oxygen matters too. If a fraction \(f\) of the gas is steam and the two fluxes do not disturb each other, the diffusion-limited rates add:

\[
B=(1-f)B_d+fB_w .
\]

The relative increase is \(f(B_w/B_d-1)\), or 2.5% for 1000 ppm of steam. This counts only the oxide made by the water itself. Water can also loosen the oxide network and so speed up the oxygen, which the sum leaves out; the real effect of a trace may be larger.

Gas supply is a smaller concern in this example. For an assumed gas diffusivity of 2 cm²/s and a stagnant layer 1 cm wide, the transfer coefficient is 2 cm/s. Dividing the wet flux at 20 nm by this coefficient and by the gas density \(p/k_{\rm B}T\) gives a depletion of about 0.01% at the wafer. A starved furnace, with too little steam fed in, would break this assumption, and \(C^*\) would then no longer be the value in the table.
